Inhomogeneous solvation theory: the assumption of independent solvent molecules

PROBLEM

A spherical solute is held at the origin of a classical solvent of rigid molecules. The leading term of its solvation entropy is

ΔS_sw = −k (ρ/Ω) ∫ [g ln g − g + 1] d³r dω.

Taking this term for the whole solvation entropy amounts to assuming that the solvent molecules are statistically independent of one another.

(a) Derive the term, its sign and its split into translational and orientational parts. Mark where independence enters.
(b) Drop the assumption and derive the first correction in powers of the density.
(c) Check the correction on a small cavity, and decide whether it has a fixed sign.
(d) Evaluate the leading term for a model of water around methane.
(e) Evaluate the correction for the same model and compare.

CONVENTIONS AND PREMISES

A solvent molecule lies at distance r from the solute, in the direction r̂, and has orientation ω. The label 1 stands for the position and orientation of molecule 1, with d1 = d³r₁ dω₁ and Ω = ∫ dω = 8π². The bulk number density is ρ, and n₀ = ρ/Ω. The one-body density near the solute is n(1) = n₀ g(1), and h = g − 1. Boltzmann's constant is k, and β = 1/(kT). The subscripts sw and ww mean solute–solvent and solvent–solvent.

The potential energy is a sum of solute–solvent terms u(1) and solvent pair terms v(1,2), both short-ranged and independent of temperature. The bulk is a uniform, isotropic phase, and h decays fast enough for the integrals below to converge. The solvation entropy ΔS is the change on inserting the fixed solute at constant temperature T, volume V and number N of solvent molecules, in the limit of large V.

Define

ψ(x) = x ln x − x + 1, with ψ(0) = 1.

Since ψ′(x) = ln x, the minimum is ψ(1) = 0, and ψ(x) ≥ 0 for all x ≥ 0.

SOLUTION

(a) The leading term

Step 1. The entropy as a functional of the density. At chemical potential μ the grand partition function is

Ξ = Σ_N (1/N!) ∫ z(1)…z(N) Π_(i<j) [1 + f(i,j)] d1…dN,   (1)

where

z(1) = exp[βμ − βu(1)]/Λ,   f(1,2) = exp[−βv(1,2)] − 1.

The factor Λ comes from the three translational and three rotational momentum integrals, so Λ ∝ T⁻³. The density is n(1) = z(1) δ ln Ξ/δz(1). The intrinsic free energy F is defined by

βF = −ln Ξ + ∫ n(1) ln[Λz(1)] d1.   (2)

The grand potential is then F + ∫ n (u − μ) d1. By the variational principle of density functional theory it is stationary with respect to n at equilibrium. Its temperature derivative can therefore be taken at fixed n, which gives

S = −∂F/∂T at fixed n(1).   (3)

Step 2. The assumption. Independence enters here: every factor 1 + f in (1) is replaced by 1. The weight of a configuration becomes a product of one-molecule factors, and the sum is an exponential. Hence ln Ξ = ∫ z d1 and n = z, and (2) gives

βF₁ = ∫ n [ln(Λn) − 1] d1.

With ∂ ln Λ/∂T = −3/T, equation (3) yields

S₁ = −k ∫ n [ln(Λn) − 4] d1.   (4)

Step 3. Constant number of molecules. At fixed μ the solute changes the number of solvent molecules by

ΔN = n₀ ∫ h d1.

To restore N, take ΔN molecules out of the bulk. If η(ρ) is the bulk entropy per volume, this changes the entropy by −ΔN ∂η/∂ρ, up to terms that vanish as V grows. Thus, with or without independence,

ΔS = S[n] − S[n₀] − ΔN ∂η/∂ρ.   (5)

For (4), write ℓ = ln(Λn₀). Then η₁ = −kρ(ℓ − 4) and ∂η₁/∂ρ = −k(ℓ − 3). The integrand of (5), divided by −kn₀, is

g(ℓ + ln g − 4) − (ℓ − 4) − (g − 1)(ℓ − 3) = g ln g − g + 1.

The constant ℓ has cancelled, and

ΔS_sw = −k (ρ/Ω) ∫ ψ(g(1)) d1 ≤ 0.   (6)

Step 4. The split. Write g(1) = g(r) g(ω|r), with ω measured in a frame whose polar axis is r̂ and with (1/Ω) ∫ g(ω|r) dω = 1. Let ⟨…⟩ be the average over ω with weight g(ω|r)/Ω. The logarithm of the product is a sum, so

(1/Ω) ∫ ψ(g(1)) dω = ψ(g(r)) + g(r) ⟨ln g(ω|r)⟩.

Therefore ΔS_sw = ΔS_tr + ΔS_or, where

ΔS_tr = −kρ ∫ ψ(g(r)) d³r,
ΔS_or = −kρ ∫ g(r) ⟨ln g(ω|r)⟩ d³r.   (7)

By the normalisation, ⟨ln g(ω|r)⟩ = (1/Ω) ∫ ψ(g(ω|r)) dω ≥ 0. Neither part can be positive.

The solute–solvent energy is the mean of a sum of one-body terms:

E_sw = (ρ/Ω) ∫ g(1) u(1) d1.

This formula, the sign of (6) and the split (7) hold for any g. Independence was needed to identify S with S₁, and hence ΔS with ΔS_sw.

(b) The first correction

Step 1. Keep the factors 1 + f. The terms of (1) up to N = 2 give the start of the Mayer expansion:

ln Ξ = ∫ z d1 + ½ ∫∫ z(1) z(2) f(1,2) d1 d2 + O(z³),

n(1) = z(1) [1 + ∫ f(1,2) z(2) d2 + O(z²)].

Solve for z and eliminate it:

ln z(1) = ln n(1) − ∫ f(1,2) n(2) d2 + O(n²),   (8)

ln Ξ = ∫ n d1 − ½ ∫∫ n(1) n(2) f(1,2) d1 d2 + O(n³).

In (2) the double integral appears with coefficient +½ from −ln Ξ and with coefficient −1 from the term in ln z. Hence

βF = βF₁ − ½ ∫∫ n(1) n(2) f(1,2) d1 d2 + O(n³).   (9)

Subtracting from (8) its bulk value gives

ln g(1) = −βu(1) + n₀ ∫ f(1,2) h(2) d2 + O(ρ²).   (10)

Solvent interactions thus act in two ways. They change g, which is accounted for when the actual g is put into (6). They also add a term to the entropy functional, and this term is the correction sought. From here on, powers of ρ are counted at fixed g unless (10) is invoked.

Step 2. Differentiate. Put y = exp(−βv), so that f = y − 1 and T ∂f/∂T = βv y = −y ln y. Then

∂(Tf)/∂T = y − 1 − y ln y = −ψ(y).

Equation (3) applied to (9) gives S = S₁ + S₂ + O(n³), with

S₂ = −(k/2) ∫∫ n(1) n(2) φ(1,2) d1 d2,   φ = ψ(exp(−βv)) ≥ 0.   (11)

The function that measures the solute–solvent correlation in (6) now measures the correlation of a solvent pair.

Step 3. Subtract the bulk. In a uniform, isotropic solvent the quantity Φ = (1/Ω) ∫ φ(1,2) d2 does not depend on the coordinates of molecule 1. The bulk pair entropy per volume is η₂ = −kρ²Φ/2, so ∂η₂/∂ρ = −kρΦ. Use

g(1) g(2) − 1 = h(1) + h(2) + h(1) h(2).

The two linear terms together contribute −kρΦ ΔN to S₂[n] − S₂[n₀]. The last term of (5) contributes +kρΦ ΔN and cancels them. What remains is

ΔS = ΔS_sw + ΔS_ww + O(ρ³),

ΔS_ww = −(k/2) (ρ/Ω)² ∫∫ h(1) h(2) φ(1,2) d1 d2.   (12)

This is the first correction. It couples the disturbances h at two points that lie within the range of the solvent potential.

The same subtraction applied to (9) gives the pair term of the free energy,

ΔF_ww = −(kT/2) (ρ/Ω)² ∫∫ h(1) h(2) f(1,2) d1 d2.

Since f + φ = y ln y = −βv y, the energy that accompanies (12) is

ΔE_ww = ΔF_ww + T ΔS_ww = ½ (ρ/Ω)² ∫∫ h(1) h(2) v exp(−βv) d1 d2.   (13)

(c) A check, and the sign

Take a solvent of hard spheres of diameter σ. Let the solute exclude their centres from a sphere of volume V_c whose diameter is less than σ. In the pure solvent such a region holds at most one centre, so it is empty with probability 1 − ρV_c. By Widom's insertion theorem the solvation free energy is −kT ln(1 − ρV_c), and therefore

ΔS = k ln(1 − ρV_c) = −kρV_c − (k/2)(ρV_c)² + O(ρ³).

Now use (6) and (12). Inside the cavity h = −1, and φ = 1 for every pair of points. Outside, (10) shows that h is of order ρ, so ψ(g) is of order ρ², and the outer region adds O(ρ³) to either formula. Thus ΔS_sw = −kρV_c and ΔS_ww = −(k/2)(ρV_c)² to this order. Both terms agree with the expansion of the logarithm.

For the sign, keep the hard-sphere solvent and take any h that is independent of orientation. Let h̃(q) and φ̃(q) be the spatial Fourier transforms. Parseval's theorem turns (12) into

ΔS_ww = −(kρ²/2) ∫ |h̃(q)|² φ̃(q) d³q/(2π)³,

φ̃(q) = 4π (sin qσ − qσ cos qσ)/q³.

At small q, φ̃ is positive, but at qσ = 2π it equals −σ³/π. A disturbance whose spectrum is concentrated near that wave number gives ΔS_ww > 0, whereas the small cavity gives ΔS_ww < 0. The inequality in (6) does not carry over to the correction.

(d) The leading term for model water around methane

The temperature is 300 K. The parameters of solute and solvent are assumed, and the results belong to the model.

A water molecule is a sphere carrying four bond axes e₁, …, e₄ that point to the corners of a regular tetrahedron. The assumed bulk density is ρ = 0.033 Å⁻³. Methane is a spherical solute described by the distribution g around it. This is a sufficient datum, because (10) supplies the potential u that produces a given g at the order kept.

The radial distribution has three regions:

g(r) = 0 for r < R₁,
g(r) = g_s for R₁ < r < R₂ (the shell),
g(r) = 1 for r > R₂.

The assumed values are R₁ = 3.2 Å, R₂ = 4.2 Å and g_s = 1.5. Beyond the shell all orientations are equally likely. In the shell

g(ω|r) = 1 + aY,   Y = (9/20) Σᵢ P₃(eᵢ·r̂),   (14)

where P₃(t) = (5t³ − 3t)/2 and the assumed amplitude is a = 0.8.

Choose molecular axes in which the eᵢ are (1,1,1), (1,−1,−1), (−1,1,−1) and (−1,−1,1), each divided by √3. If r̂ has components x₁, x₂, x₃ in these axes, the sum in (14) reduces to Y = 3√3 x₁x₂x₃. So Y has zero mean and lies between −1 and 1. It equals 1 when one axis points straight away from the solute and the other three straddle it. It equals −1 when an axis points at the solute. A positive a favours straddling.

Let V₁ = 4πR₁³/3 and V₂ = 4πR₂³/3. The shell holds N_s = ρg_s(V₂ − V₁) = 8.57 molecules. The translational part of (7) is

ΔS_tr = −kρ [V₁ + (V₂ − V₁) ψ(g_s)] = -5.15 k.

For the orientational part, expand

ψ(1 + x) = Σ_(m≥2) (−x)ᵐ/[m(m − 1)].

Over uniformly distributed orientations the odd moments of Y vanish. The moments of the components of a unit vector give the even ones: the mean of Y^(2j) is M_j = 27ʲ [(2j − 1)!!]³/(6j + 1)!!. Hence

ΔS_or = −k N_s Σ_(j≥1) a^(2j) M_j/[2j(2j − 1)] = -0.76 k.   (15)

The leading term is the sum of the two parts:

ΔS_sw = -5.91 k.

(e) The correction for the same model

Step 1. The pair potential. Let s be the distance between two water molecules and ŝ the unit vector from 1 to 2. They have a hard core of assumed diameter σ = 2.6 Å. In a layer σ < s < σ′, with σ′ = 3.1 Å assumed, they form a bond of energy −ε if ŝ lies in a cone about an axis of molecule 1 and −ŝ lies in a cone about an axis of molecule 2. The assumed bond strength, per mole of bonds, is ε = 9 kJ/mol. The assumed cosine of the cone half-angle is c = 0.9. In all other configurations outside the core v = 0.

Because c > 1/√3, the four cones do not overlap, and they cover a fraction p = 2(1 − c) of all directions. Let B₁ and B₂ equal 1 when the respective cone condition is met and 0 otherwise. Then

φ = 1 for s < σ,
φ = φ_b B₁B₂ for σ < s < σ′,
φ = 0 for s > σ′,

with φ_b = ψ(exp βε) = 97.2.

The layer has volume V_b = 4π(σ′³ − σ³)/3. To lowest order in the density a bulk molecule has ρV_b p² exp βε = 2.49 bonds. The bulk pressure P that follows from (9) satisfies

β ∂P/∂ρ = 1 + 4πρσ³/3 − ρV_b p² (exp βε − 1) = 1.00,

so the compressibility is positive at the order kept.

Step 2. Integrate over orientations. In the core φ does not depend on orientation, and h(1) averages to h(r₁) = g(r₁) − 1.

In the bond layer the mean of Y B₁ is needed. First hold e₁ fixed and rotate the molecule about it. By the addition theorem for Legendre polynomials, P₃(eᵢ·r̂) averages to P₃(eᵢ·e₁) P₃(e₁·r̂). Since

Σᵢ P₃(eᵢ·e₁) = 1 + 3P₃(−1/3) = 20/9,

Y averages to P₃(e₁·r̂). Next average e₁ over the cone about ŝ. The addition theorem gives κ P₃(ŝ·r̂), where

κ = [1/(1 − c)] ∫ P₃(t) dt over c < t < 1
  = (1 + c)(5c² − 1)/8.

The four axes contribute equally. With χ(r) = 1 in the shell and 0 elsewhere,

(1/Ω) ∫ h(1) B₁ dω₁ = p [h(r₁) + b χ(r₁) P₃(t₁)],   (16)

where b = g_s aκ = 0.869 and t₁ = ŝ·r̂₁. Molecule 2 gives the same expression with r₂ and t₂ = −ŝ·r̂₂. The law of cosines gives

t₁ = (r₂² − r₁² − s²)/(2sr₁),   t₂ = (r₁² − r₂² − s²)/(2sr₂).

Step 3. Integrate over positions at fixed s. Let [[…]] denote integration over d³r₁ together with an average over the direction ŝ. That average is ½ ∫ dt₁, or equivalently ∫ r₂ dr₂/(2sr₁). The product of the two factors (16) gives p² [C + 2bX + b²Z], where

C(s) = [[h(r₁) h(r₂)]],
X(s) = [[χ(r₁) P₃(t₁) h(r₂)]],
Z(s) = [[χ(r₁) P₃(t₁) χ(r₂) P₃(t₂)]].

The two mixed terms are equal by exchange of the molecules, which accounts for the factor 2.

The function h(r) is g_s − 1 times the indicator of the ball of radius R₂, minus g_s times the indicator of the ball of radius R₁. Therefore

C = (g_s − 1)² L(R₂,R₂) − 2g_s(g_s − 1) L(R₁,R₂) + g_s² L(R₁,R₁).

Here L(R,R′) is the volume common to two balls whose centres are s apart. For |R − R′| ≤ s ≤ R + R′ it is

L(R,R′) = π (R + R′ − s)² [s² + 2s(R + R′) − 3(R − R′)²]/(12s),

and for smaller s it is the volume of the smaller ball.

For X, molecule 2 lies within the ball of radius Rᵢ when

t₁ < mᵢ = (Rᵢ² − r₁² − s²)/(2sr₁).

The parameters satisfy R₂ − R₁ < σ and σ′ < 2R₁, so both mᵢ lie between −1 and 1 for every r₁ in the shell and every s in the layer. The integral of P₃ from −1 to m is Q(m) = (1 − m²)(1 − 5m²)/8. Hence

X = 2π ∫ r₁² [(g_s − 1) Q(m₂) − g_s Q(m₁)] dr₁,

with r₁ running from R₁ to R₂. The same inequalities allow any two radii in the shell to form a triangle with s, so

Z = (2π/s) ∫∫ r₁ r₂ P₃(t₁) P₃(t₂) dr₁ dr₂,

with both radii running from R₁ to R₂.

Step 4. Integrate over s. Let J₀ be the integral of 4πs²C from 0 to σ. Let J_C, J_X and J_Z be the integrals of 4πs²C, 4πs²X and 4πs²Z from σ to σ′. Quadrature gives

J₀ = 3630 Å⁶,
J_C = 1060 Å⁶,
J_X = 506 Å⁶,
J_Z = 232 Å⁶.

Equation (12) becomes

ΔS_ww = −(kρ²/2) [J₀ + p²φ_b (J_C + 2bJ_X + b²J_Z)].   (17)

Its four terms are, in order:

hard cores: -1.97 k
bonds, position with position: -2.24 k
bonds, position with orientation: -1.86 k
bonds, orientation with orientation: -0.37 k

Their sum is

ΔS_ww = -6.45 k.

Step 5. Compare. Per mole of solute, the leading term is −49.1 J/(mol K) and the correction is −53.6 J/(mol K). Their ratio is

ΔS_ww/ΔS_sw = 1.09.

In this model the first correction has the same sign as the leading term and is of the same size. The two together give -12.4 k. The bonds contribute more to the correction than the hard cores do. At fixed g the ratio is proportional to ρ, and it would fall to one tenth at a density of 0.0030 Å⁻³.

The term in J_X couples the positional disturbance of one molecule to the orientational disturbance of the other. That term is odd in a, whereas (15) is even in a. Reversing the sign of a, so that shell molecules prefer to point an axis at the solute, leaves ΔS_sw unchanged but changes ΔS_ww to -2.72 k. For the straddling shell, the two terms of (17) that contain a add up to -2.24 k, more than twice ΔS_or in magnitude.

The same integrals give the energy (13), to which the hard core contributes nothing:

ΔE_ww = −(ρ²/2) p² ε exp(βε) (J_C + 2bJ_X + b²J_Z) = -15.3 kJ/mol.

With −TΔS_ww = 16.1 kJ/mol, the pair term of the free energy is ΔF_ww = 0.8 kJ/mol. For these parameters the energy offsets most of the entropy correction, so a small pair term in the free energy does not imply a small pair term in the entropy.

Equation (12) is the term of order ρ², at fixed g, for a classical rigid solvent with short-ranged pair forces at constant T, V and N. The numbers are the first two terms of that expansion for the assumed distribution and pair potential.